**Zinc-blende piezoelectric tensor in axes along [111]**

The program tests that a zinc-blende crystal with the single piezoelectric constant `e14` has e33 = 2e14/√3 and e31 = e32 = e15 = e24 = −e14/√3 when the third axis is [111], together with in-plane entries of size √(2/3) e14. It asserts that the directly rotated tensor has this form, that the polar entries do not depend on the azimuth, and that they change sign when the axis is reversed. A bond-stretching and bond-bending model, relaxed numerically under strain, reproduces all 18 entries to 3×10⁻⁸ of `e14`. In the same model isotropic strains of ±5 % produce no polarisation, while making one bond 30 % stiffer gives (e31 + e32 + e33)/e33 = 0.297. The closed formula for a strained (111) layer is asserted against a full elastic solution with a traction-free surface. For a 3 nm zinc-blende AlN layer under 2.5 % tension, with rough material values, the output shows a polarisation of about −2.3 μC/cm² and an unscreened field of about 2.9 MV/cm. Further lines give rough sizes for several neglected effects and show that rough wurtzite coefficients give about twice this polarisation, with a spontaneous step of similar size in addition.

## Numerical verification

```python
"""Zinc-blende piezoelectric tensor referred to a [111] axis.

Result under test: with P_i = e_ijk strain_jk and e_xyz = e14 (all
permutations), the axes x'=[11-2], y'=[-110], z'=[111] give
  e33 = 2 e14/sqrt(3),  e31 = e32 = e15 = e24 = -e14/sqrt(3),
  e11 = -sqrt(2/3) e14,  e12 = e26 = +sqrt(2/3) e14,  others zero,
and isotropic strain produces no polarisation.
Voigt shear strains are engineering shears (twice the tensor shear).
[111] points from a cation to its nearest anion.
C11, C12, C44 are cubic elastic constants; P is polarisation.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import root

VOIGT = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
IDENTITY = np.eye(3)
AXES = np.array([np.array([1, 1, -2]) / np.sqrt(6),
                 np.array([-1, 1, 0]) / np.sqrt(2),
                 np.array([1, 1, 1]) / np.sqrt(3)])
N111 = AXES[2]

unit_tensor = np.zeros((3, 3, 3))
for indices in itertools.permutations(range(3)):
    unit_tensor[indices] = 1.0


def rotated_matrix(axes):
    """3 x 6 piezoelectric matrix in new axes, in units of e14."""
    t = np.einsum('ai,bj,ck,ijk->abc', axes, axes, axes, unit_tensor)
    return np.array([[t[i, j, k] for j, k in VOIGT] for i in range(3)])


# Closed-form matrix, in units of e14
s, q = 1 / np.sqrt(3), np.sqrt(2 / 3)
derived = np.array([[-q, q, 0, 0, -s, 0],
                    [0, 0, 0, -s, 0, q],
                    [-s, -s, 2 * s, 0, 0, 0]])
assert np.isclose(np.linalg.det(AXES), 1)
assert np.allclose(rotated_matrix(AXES), derived, atol=1e-13)

# Azimuth: the axial entries stay, the in-plane entry follows cos(3 phi)
for phi in (0.2, 0.9, 2.1):
    c, d = np.cos(phi), np.sin(phi)
    turn = np.array([[c, d, 0], [-d, c, 0], [0, 0, 1]])
    m = rotated_matrix(turn @ AXES)
    assert np.allclose([m[2, 2], m[2, 0], m[2, 1], m[0, 4], m[1, 3]],
                       [2 * s, -s, -s, -s, -s])
    assert np.isclose(m[0, 0], -q * np.cos(3 * phi))

# Reversed polar axis (proper rotation by 180 degrees about x')
reversed_matrix = rotated_matrix(np.diag([1, -1, -1]) @ AXES)
assert np.allclose([reversed_matrix[2, 2], reversed_matrix[2, 0],
                    reversed_matrix[0, 4]], [-2 * s, s, s])

# [111] has the largest longitudinal coefficient of all directions
rng = np.random.default_rng(3)
directions = rng.normal(size=(20000, 3))
directions /= np.linalg.norm(directions, axis=1)[:, None]
longitudinal = np.einsum('ijk,ni,nj,nk->n', unit_tensor,
                         directions, directions, directions)
assert longitudinal.max() <= 2 * s + 1e-12
assert longitudinal.max() > 0.99 * 2 * s

# ---- Microscopic crystal: cation bonded to four anions ----
# Stretching and bending energies; polarisation follows the relaxed
# displacement of the positive cation relative to the strained anions.
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
BEND = 0.4


def cation_shift(strain, stretch=(1, 1, 1, 1), start=(0, 0, 0)):
    anions = BONDS @ (IDENTITY + strain).T

    def gradient(shift):
        r = anions - shift
        g = np.zeros(3)
        for i in range(4):
            g -= 4 * stretch[i] * (r[i] @ r[i] - 3) * r[i]
            for j in range(i):
                g -= 2 * BEND * (r[i] @ r[j] + 1) * (r[i] + r[j])
        return g

    solution = root(gradient, np.array(start, float), tol=1e-13).x
    assert np.linalg.norm(gradient(solution)) < 1e-10
    return solution


def model_matrix(axes, stretch=(1, 1, 1, 1), step=1e-4):
    """Polarisation per Voigt strain by central differences."""
    result = np.zeros((3, 6))
    for column, (j, k) in enumerate(VOIGT):
        strain = np.zeros((3, 3))
        strain[j, k] += step / 2
        strain[k, j] += step / 2
        cubic_strain = axes.T @ strain @ axes
        difference = (cation_shift(cubic_strain, stretch)
                      - cation_shift(-cubic_strain, stretch))
        result[:, column] = axes @ difference / (2 * step)
    return result


model_cubic = model_matrix(IDENTITY)
model_e14 = model_cubic[0, 3]
assert model_e14 > 0.01
model_111 = model_matrix(AXES) / model_e14
model_error = np.abs(model_111 - derived).max()
assert model_error < 1e-5

# Finite isotropic strain gives no shift; finite axial strain does
finite_shifts = [np.linalg.norm(cation_shift(x * IDENTITY,
                 start=(0.05, 0.02, -0.03))) for x in (0.05, -0.05)]
axial_shift = np.linalg.norm(cation_shift(0.05 * np.outer(N111, N111)))
assert max(finite_shifts) < 1e-9 and axial_shift > 1e-3

# One unequal bond leaves a single threefold axis: the response returns
trigonal = model_matrix(AXES, stretch=(1.3, 1, 1, 1))
trigonal_ratio = trigonal[2, :3].sum() / trigonal[2, 2]
assert abs(trigonal_ratio) > 0.01

# ---- Example: rough typical values for zinc-blende AlN ----
e14 = 0.6                         # C/m2
C11, C12, C44 = 300e9, 160e9, 190e9   # Pa
permittivity_ratio = 9.0
strain_plane = 0.025
thickness = 3e-9                  # m
gap, barrier = 5.0, 2.0           # eV
mass_ratio = 0.3
breakdown = 10.0                  # MV/cm
doping = 1e17                     # cm^-3
second_order = 5.0                # C/m2, assumed size
miscut_deg = 4.0
expansion_difference, heating = 1e-6, 300.0   # 1/K, K
relaxed_share = 0.2

d2 = IDENTITY
stiffness = (C12 * np.einsum('ij,kl->ijkl', d2, d2)
             + C44 * (np.einsum('ik,jl->ijkl', d2, d2)
                      + np.einsum('il,jk->ijkl', d2, d2)))
for i in range(3):
    stiffness[i, i, i, i] += C11 - C12 - 2 * C44

# Pressure produces isotropic strain, hence no polarisation
compliance = np.linalg.pinv(stiffness.reshape(9, 9))
pressure_strain = (compliance @ (-1e9 * IDENTITY).ravel()).reshape(3, 3)
assert np.allclose(pressure_strain, pressure_strain[0, 0] * IDENTITY,
                   atol=1e-12)
assert np.allclose(np.einsum('ijk,jk->i', unit_tensor, pressure_strain),
                   0, atol=1e-12)


def strained_layer(normal, in_plane):
    """Strain and polarisation of a layer with a traction-free surface."""
    base = in_plane * (IDENTITY - np.outer(normal, normal))
    modes = [(np.outer(normal, a) + np.outer(a, normal)) / 2
             for a in IDENTITY]
    traction = lambda x: np.einsum('ijkl,kl,j->i', stiffness, x, normal)
    matrix = np.column_stack([traction(x) for x in modes])
    amplitudes = np.linalg.solve(matrix, -traction(base))
    strain = base + sum(a * x for a, x in zip(amplitudes, modes))
    return strain, e14 * np.einsum('ijk,jk->i', unit_tensor, strain)


strain_tensor, polarisation = strained_layer(N111, strain_plane)
strain_normal = N111 @ strain_tensor @ N111
P3 = polarisation @ N111
A = C11 + 2 * C12
assert np.isclose(strain_normal, -2 * strain_plane * (A - 2 * C44)
                  / (A + 4 * C44))
assert np.isclose(P3, -2 * np.sqrt(3) * e14 * strain_plane * A
                  / (A + 4 * C44))
assert np.linalg.norm(polarisation - P3 * N111) < 1e-12

e33, e31, e15 = e14 * derived[2, 2], e14 * derived[2, 0], e14 * derived[0, 4]
permittivity = permittivity_ratio * const.epsilon_0
sheet_density = abs(P3) / const.e / 1e4
field = -P3 / permittivity
drop = abs(field) * thickness

# Back-action of the field on the strain, with zero displacement field
C33 = np.einsum('ijkl,i,j,k,l', stiffness, N111, N111, N111, N111)
C13 = np.einsum('ijkl,i,j,k,l', stiffness, AXES[0], AXES[0], N111, N111)
coupled = np.linalg.solve([[C33, -e33], [e33, permittivity]],
                          [-2 * C13 * strain_plane, -2 * e31 * strain_plane])
P_coupled = 2 * e31 * strain_plane + e33 * coupled[0]
coupling = e33**2 / (permittivity * C33)
assert np.isclose(P_coupled, P3 / (1 + coupling))

# Miscut: largest change of normal polarisation over all azimuths
tilt = np.radians(miscut_deg)
miscut_changes = []
for phi in np.linspace(0, 2 * np.pi, 73):
    sideways = np.cos(phi) * AXES[0] + np.sin(phi) * AXES[1]
    normal = np.cos(tilt) * N111 + np.sin(tilt) * sideways
    miscut_changes.append(strained_layer(normal, strain_plane)[1]
                          @ normal / P3 - 1)
miscut_change = max(miscut_changes, key=abs)

thermal_change = expansion_difference * heating / strain_plane
P_relaxed = strained_layer(N111, strain_plane * (1 - relaxed_share))[1] @ N111
second_order_P = second_order * strain_plane**2
doping_share = doping * thickness * 100 / sheet_density
assert drop < barrier
decay = lambda x: np.sqrt(2 * mass_ratio * const.m_e * const.e
                          * (barrier - drop * x)) / const.hbar
tunnel_exponent = 2 * thickness * quad(decay, 0, 1)[0]
gap_thickness = gap / abs(field)

# Rough wurtzite AlN values, for the phase used in real devices
w33, w31, wC13, wC33 = 1.5, -0.6, 100e9, 390e9
spontaneous_step = 0.05           # C/m2, AlN against GaN, rough size
wurtzite_P = 2 * strain_plane * (w31 - w33 * wC13 / wC33)

print(f"rotated e33/e14: {derived[2, 2]:.4f}")
print(f"rotated e31/e14 and e15/e14: {derived[2, 0]:.4f}")
print(f"rotated e11/e14: {derived[0, 0]:.4f}")
print(f"bond model e33/e14: {model_111[2, 2]:.4f}")
print(f"bond model e31/e14: {model_111[2, 0]:.4f}")
print(f"bond model e15/e14: {model_111[0, 4]:.4f}")
print(f"bond model e11/e14: {model_111[0, 0]:.4f}")
print(f"bond model, largest error of 18 entries: {model_error:.0e}")
print(f"one bond stiffer by 30 %: (e31+e32+e33)/e33 = {trigonal_ratio:.3f}")
print(f"input e14 (rough): {e14:.1f} C/m2")
print(f"input C11, C12, C44 (rough): {C11/1e9:.0f}, {C12/1e9:.0f}, "
      f"{C44/1e9:.0f} GPa")
print(f"input relative permittivity (rough): {permittivity_ratio:.0f}")
print(f"input in-plane strain: {100*strain_plane:.1f} %")
print(f"input thickness: {thickness*1e9:.0f} nm")
print(f"e33: {e33:.3f} C/m2")
print(f"e31 = e15: {e31:.3f} C/m2")
print(f"e11: {e14*derived[0, 0]:.3f} C/m2")
print(f"normal strain: {100*strain_normal:.3f} %")
print(f"polarisation along [111]: {100*P3:.2f} uC/cm2")
print(f"bound sheet density: {sheet_density:.2e} cm^-2")
print(f"unscreened field along [111]: {field/1e8:.2f} MV/cm")
print(f"potential drop: {drop:.2f} V")
print(f"back-action change of P: {100*(P_coupled/P3-1):.1f} %")
print(f"second-order coefficient (assumed): {second_order:.0f} C/m2")
print(f"one second-order term of P, rough size: {100*second_order_P:.2f} uC/cm2")
print(f"that second-order term / linear P: {100*second_order_P/abs(P3):.0f} %")
print(f"miscut: {miscut_deg:.0f} deg")
print(f"largest miscut change of normal P: {100*miscut_change:.1f} %")
print(f"expansion difference (rough): {expansion_difference:.0e} 1/K")
print(f"temperature rise: {heating:.0f} K")
print(f"thermal strain / mismatch strain: {100*thermal_change:.1f} %")
print(f"assumed relaxed share of strain: {100*relaxed_share:.0f} %")
print(f"P after that relaxation: {100*P_relaxed:.2f} uC/cm2")
print(f"background doping: {doping:.0e} cm^-3")
print(f"doping charge / bound charge: {100*doping_share:.2f} %")
print(f"breakdown field (rough): {breakdown:.0f} MV/cm")
print(f"field / breakdown field: {abs(field)/1e8/breakdown:.2f}")
print(f"barrier height (rough): {barrier:.0f} eV")
print(f"tunnelling mass (rough): {mass_ratio:.1f} electron masses")
print(f"tunnelling factor (parabolic band): {np.exp(-tunnel_exponent):.0e}")
print(f"band gap (rough): {gap:.0f} eV")
print(f"thickness where drop equals gap: {gap_thickness*1e9:.0f} nm")
print(f"wurtzite e33, e31 (rough): {w33:.1f}, {w31:.1f} C/m2")
print(f"wurtzite e33 + 2 e31 (rough): {w33+2*w31:.1f} C/m2")
print(f"wurtzite C13, C33 (rough): {wC13/1e9:.0f}, {wC33/1e9:.0f} GPa")
print(f"wurtzite P, same strain (rough): {100*wurtzite_P:.0f} uC/cm2")
print(f"spontaneous step, size (rough): {100*spontaneous_step:.0f} uC/cm2")
print("all tests passed")
```

Output:

```
rotated e33/e14: 1.1547
rotated e31/e14 and e15/e14: -0.5774
rotated e11/e14: -0.8165
bond model e33/e14: 1.1547
bond model e31/e14: -0.5774
bond model e15/e14: -0.5774
bond model e11/e14: -0.8165
bond model, largest error of 18 entries: 3e-08
one bond stiffer by 30 %: (e31+e32+e33)/e33 = 0.297
input e14 (rough): 0.6 C/m2
input C11, C12, C44 (rough): 300, 160, 190 GPa
input relative permittivity (rough): 9
input in-plane strain: 2.5 %
input thickness: 3 nm
e33: 0.693 C/m2
e31 = e15: -0.346 C/m2
e11: -0.490 C/m2
normal strain: -0.870 %
polarisation along [111]: -2.33 uC/cm2
bound sheet density: 1.46e+13 cm^-2
unscreened field along [111]: 2.93 MV/cm
potential drop: 0.88 V
back-action change of P: -1.3 %
second-order coefficient (assumed): 5 C/m2
one second-order term of P, rough size: 0.31 uC/cm2
that second-order term / linear P: 13 %
miscut: 4 deg
largest miscut change of normal P: -2.3 %
expansion difference (rough): 1e-06 1/K
temperature rise: 300 K
thermal strain / mismatch strain: 1.2 %
assumed relaxed share of strain: 20 %
P after that relaxation: -1.87 uC/cm2
background doping: 1e+17 cm^-3
doping charge / bound charge: 0.21 %
breakdown field (rough): 10 MV/cm
field / breakdown field: 0.29
barrier height (rough): 2 eV
tunnelling mass (rough): 0.3 electron masses
tunnelling factor (parabolic band): 8e-10
band gap (rough): 5 eV
thickness where drop equals gap: 17 nm
wurtzite e33, e31 (rough): 1.5, -0.6 C/m2
wurtzite e33 + 2 e31 (rough): 0.3 C/m2
wurtzite C13, C33 (rough): 100, 390 GPa
wurtzite P, same strain (rough): -5 uC/cm2
spontaneous step, size (rough): 5 uC/cm2
all tests passed
```
